# Homogeneity in the number-compressibility relation

**Question.** A homogeneous one-component system obeys $\Omega=F-\mu N=-PV$ and $(\partial N/\partial\mu)_{T,V}=N^2\kappa_T/V$. (a) Locate the use of homogeneity. (b) Derive the first correction for a free-electron film between two hard walls. (c) Evaluate it for a free-electron model of sodium.

**Conventions.** The film has thickness $d$, face area $A$ and volume $V=Ad$, all held fixed, with periodic boundary conditions along its plane. Electrons have mass $m$ and two spin states. Bulk density $n$, pressure $P$ and compressibility $\kappa_T$ are taken at the film's $T$ and $\mu$.

## (a) Where homogeneity enters

From $d\Omega=-S\,dT-P\,dV-N\,d\mu$, equality of mixed derivatives gives $(\partial S/\partial\mu)_{T,V}=(\partial N/\partial T)_{\mu,V}$. This step does not use homogeneity.

Homogeneity makes $\Omega$ proportional to $V$ at fixed $T,\mu$, so $\Omega=-P(T,\mu)V$ and $(\partial P/\partial\mu)_T=n$. With $\kappa_T=n^{-1}(\partial n/\partial P)_T$,

$$\left(\frac{\partial n}{\partial\mu}\right)_T=\left(\frac{\partial n}{\partial P}\right)_T\left(\frac{\partial P}{\partial\mu}\right)_T=n^2\kappa_T .$$

Multiplication by $V$, with $N=nV$, gives the stated relation. Walls add to $\Omega$ a term proportional to $A$, so $\Omega=-P(T,\mu)V$ no longer holds.

## (b) First correction

The walls quantise the perpendicular motion:

$$\varepsilon_j=\frac{\hbar^2}{2m}\left(\frac{\pi j}{d}\right)^2,\qquad j=1,2,\dots$$

Each subband has the constant density of states $g=m/(\pi\hbar^2)$ per area. Hence

$$\frac NA=g\,k_BT\sum_{j\ge1}\ln\!\left[1+e^{(\mu-\varepsilon_j)/k_BT}\right],\qquad
\frac1A\left(\frac{\partial N}{\partial\mu}\right)_{T,V}=g\sum_{j\ge1}f(\varepsilon_j),$$

where $f(\varepsilon)=[e^{(\varepsilon-\mu)/k_BT}+1]^{-1}$. Since $f(\varepsilon_j)$ is even and smooth in $j$ for $T>0$, Poisson summation gives

$$\sum_{j\ge1}f(\varepsilon_j)=\int_0^\infty f(\varepsilon_j)\,dj-\frac{f(0)}2+2\sum_{p\ge1}\int_0^\infty f(\varepsilon_j)\cos(2\pi pj)\,dj .$$

- With $k=\pi j/d$, the first term times $g$ is $(gd/\pi)\int_0^\infty f\,dk=d\,n^2\kappa_T$, the homogeneous result.
- The second term is independent of $d$: it is the wall correction.
- Repeated integration by parts shows that the cosine terms fall faster than any power of $1/d$ at fixed $T>0$.

The first correction for large $d$ at fixed $T>0$ is therefore the wall term, without the cosine terms. If also $k_BT\ll\mu$, then $f(0)\to1$, and

$$\boxed{\frac1A\left(\frac{\partial N}{\partial\mu}\right)_{T,V}\simeq d\,n^2\kappa_T-\frac{m}{2\pi\hbar^2}}$$

For $k_BT\ll\mu$, $n^2\kappa_T\to gk_F/\pi$, with $k_F=(3\pi^2n)^{1/3}$. The relative correction is

$$\delta=-\frac{\pi}{2k_Fd}.$$

## (c) Size in the model

Take $T=$ 300 K, $d=$ 100 nm and an assumed electron density $n=$ 2.5 × 10²² cm$^{-3}$ to represent sodium. In the degenerate limit $\mu=\hbar^2k_F^2/2m$.

| Quantity | Value |
|---|---|
| $k_F$ | 9.05 nm$^{-1}$ |
| $\mu$ | 3.12 eV |
| $d\,n^2\kappa_T$ | 1200 eV$^{-1}$ nm$^{-2}$ |
| Wall term $-g/2$ | −2.09 eV$^{-1}$ nm$^{-2}$ |
| $\delta$ | −0.174 % |

Direct summation over the subbands, compared with the bulk integral at the same $T$ and $\mu$, gives −0.174 %. The negative sign means that the film's response $(\partial N/\partial\mu)_{T,V}$ is smaller than the bulk value $Vn^2\kappa_T$ at the same $T$ and $\mu$ by this small fraction.